# Exponential convergence of exchange with a Wigner-Seitz truncated Coulomb kernel: a numerical check

```python
# RESULT UNDER TEST: for an insulator, exchange with 1/r cut off on the
# Wigner-Seitz cell of the k-mesh supercell converges as exp(-kappa*L) for the
# energy and as exp(-kappa*L/2) for the exchange eigenvalue of one Bloch state.
# kappa = decay constant of the density matrix, L = N*A = supercell side,
# N = k-points per axis, A = lattice constant, V0 = potential amplitude.
# Model: -V0*[cos(2 pi x/A)+cos(2 pi y/A)+cos(2 pi z/A)], two electrons per cell.
# The filled lowest band makes the one-spin density matrix a product over axes.
# Hartree atomic units are used throughout.
import numpy as np
from scipy.special import erfc
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
A = 4.0
G1 = 2 * np.pi / A
HARM = np.arange(-9, 10)
N_REF = 48
MESHES = np.arange(4, 19, 2)


def mesh_states(v0, n):
    """Mesh integers, k values, lowest-band coefficients, two lowest energies."""
    m = np.arange(n) - n // 2
    k = 2 * np.pi * m / (n * A)
    off = -0.5 * v0 * (np.eye(len(HARM), k=1) + np.eye(len(HARM), k=-1))
    coef, bands = [], []
    for kk in k:
        e, c = np.linalg.eigh(np.diag(0.5 * (kk + HARM * G1) ** 2) + off)
        coef.append(c[:, 0])
        bands.append(e[:2])
    return m, k, np.array(coef), np.array(bands)


def hole_series(v0, n):
    """Cosine coefficients along one axis of the exchange hole D(u):
    column 0 for the energy, column 1 for the Bloch state at Gamma."""
    m, k, c, bands = mesh_states(v0, n)
    jmax, size = 6 * n, len(HARM)
    f = np.zeros((jmax + 1, 2))
    for g in range(-7, 8):
        if g >= 0:
            overlap = c[:, :size - g] @ c[:, g:].T
        else:
            overlap = c[:, -g:] @ c[:, :size + g].T
        w = overlap ** 2
        j = np.abs(m[None, :] - m[:, None] + g * n)
        keep = j <= jmax
        np.add.at(f[:, 0], j[keep], w[keep] / (n * n * A))
        row = n // 2
        kr = keep[row]
        np.add.at(f[:, 1], j[row][kr], w[row][kr] / (n * A))
    return f


XT, WT = np.polynomial.legendre.leggauss(16)
XP, WP = np.polynomial.legendre.leggauss(100)
P, WP = 0.5 * (XP + 1), 0.5 * WP
PYRAMID = WP[:, None] * WP[None, :] / np.sqrt(1 + P[:, None] ** 2 + P[None, :] ** 2)
SCALE = np.concatenate(([1.0], P))


def truncated_exchange(f, n):
    """-Integral of D(ux)D(uy)D(uz)/|u| over the cube of side n*A.
    The cube is cut into 24 equal pyramids, which removes the singularity."""
    freq = 2 * np.pi * np.arange(len(f)) / (n * A)
    total = np.zeros(2)
    for panel in range(n):
        t = (panel + 0.5 * (XT + 1)) * A / 2
        pts = (t[:, None] * SCALE[None, :]).ravel()
        d = (np.cos(np.outer(pts, freq)) @ f).reshape(len(t), len(SCALE), 2)
        for col in range(2):
            side = d[:, 1:, col]
            inner = ((side @ PYRAMID) * side).sum(axis=1)
            total[col] += np.sum(WT * A / 4 * t * d[:, 0, col] * inner)
    return -24 * total


def periodic_exchange(f, n):
    """Energy with the periodic kernel 4 pi/q^2, q = 0 term left out."""
    d = f[:, 0]
    q2 = (2 * np.pi * np.arange(len(d)) / (n * A)) ** 2
    total = 0.0
    for i in range(len(d)):
        den = q2[i] + q2[:, None] + q2[None, :]
        if i == 0:
            den[0, 0] = np.inf
        total += d[i] * (d @ (1 / den) @ d)
    return -4 * np.pi * total


def density_matrix(states, x, xp):
    m, k, c, bands = states
    waves = k[:, None] + HARM[None, :] * G1
    left = np.sum(c * np.exp(1j * waves * x), axis=1)
    right = np.sum(c * np.exp(1j * waves * xp), axis=1)
    return np.mean(left * right.conj()) / A


def branch_point(v0):
    """Imaginary k at the zone boundary where the two lowest bands merge."""
    harm = np.arange(-10, 10)
    off = -0.5 * v0 * (np.eye(20, k=1) + np.eye(20, k=-1))
    lo, hi = 0.0, 1.2
    for _ in range(45):
        q = 0.5 * (lo + hi)
        kin = 0.5 * (np.pi / A + 1j * q + harm * G1) ** 2
        e = np.linalg.eigvals(np.diag(kin) + off)
        e = e[np.argsort(e.real)][:2]
        if np.max(np.abs(e.imag)) > 1e-6:
            hi = q
        else:
            lo = q
    return 0.5 * (lo + hi)


def madelung(alpha):
    """xi in v_periodic(u) -> 1/u - xi/L for a cubic cell, by Ewald summation."""
    r = np.arange(-5, 6)
    n2 = (r[:, None, None] ** 2 + r[None, :, None] ** 2 + r[None, None, :] ** 2).ravel()
    n2 = n2[n2 > 0].astype(float)
    g2 = 4 * np.pi ** 2 * n2
    real = np.sum(erfc(alpha * np.sqrt(n2)) / np.sqrt(n2))
    recip = np.sum(4 * np.pi * np.exp(-g2 / (4 * alpha ** 2)) / g2)
    return -(real + recip - 2 * alpha / np.sqrt(np.pi) - np.pi / alpha ** 2)


def decay_rate(lengths, errors, power):
    y = np.log(np.abs(errors)) + power * np.log(lengths)
    return -np.polyfit(lengths, y, 1)[0]


xi = madelung(2.0)
assert abs(xi - madelung(2.5)) < 1e-9
print(f"lattice constant A = {A:.1f} bohr; reference mesh N = {N_REF}")
print(f"cubic Madelung constant xi = {xi:.6f}")

for v0 in (0.5, 1.0):
    ref_states = mesh_states(v0, N_REF)
    b = ref_states[3]
    gap = b[:, 1].min() + 2 * b[:, 0].min() - 3 * b[:, 0].max()
    assert gap > 0
    kappa = branch_point(v0)

    # Decay of the density matrix itself, against the complex band structure.
    r8 = abs(density_matrix(ref_states, 0.0, 8 * A))
    r12 = abs(density_matrix(ref_states, 0.0, 12 * A))
    kappa_rho = np.log(r8 * np.sqrt(8) / (r12 * np.sqrt(12))) / (4 * A)
    assert abs(kappa_rho / kappa - 1) < 0.05

    f_ref = hole_series(v0, N_REF)
    e_ref, s_ref = truncated_exchange(f_ref, N_REF)
    print(f"--- V0 = {v0:.1f} hartree ---")
    print(f"band gap of the 3D crystal = {gap:.4f} hartree")
    print(f"kappa from branch point = {kappa:.5f} 1/bohr")
    print(f"kappa from density matrix = {kappa_rho:.5f} 1/bohr")
    print(f"decay length 1/kappa = {1 / kappa:.4f} bohr; kappa*A = {kappa * A:.4f}")
    print(f"exchange energy per cell = {e_ref:.8f} hartree = {e_ref * HARTREE_EV:.5f} eV")
    print(f"exchange eigenvalue at Gamma = {s_ref:.8f} hartree")

    if v0 == 0.5:
        # Mesh density matrix as a sum over supercell images.
        small = mesh_states(v0, 4)
        x, xp = 0.7, 5.9
        direct = density_matrix(small, x, xp)
        images = sum(density_matrix(ref_states, x, xp + i * 4 * A) for i in range(-5, 6))
        assert abs(direct - images) < 1e-9
        print(f"rho_N(0.7,5.9), N=4: {direct.real:.8f} 1/bohr")
        print(f"same from image sum: {images.real:.8f} 1/bohr")

        # Pair-density series of the hole against direct integration over x.
        f4 = hole_series(v0, 4)
        u = 1.3
        series = np.cos(2 * np.pi * np.arange(len(f4)) * u / (4 * A)) @ f4[:, 0]
        xs = np.arange(64) * A / 64
        quad = A * np.mean([abs(density_matrix(small, y, y + u)) ** 2 for y in xs])
        assert abs(series - quad) < 1e-10

        # Reciprocal-space sum with the Fourier transform of the cut-off kernel.
        n2 = 2
        side = n2 * A
        f2 = hole_series(v0, n2)
        xs_, ws_ = np.polynomial.legendre.leggauss(120)
        tt = 0.5 * (xs_ + 1)
        s_nodes = tt / (1 - tt)
        s_weights = 0.5 * ws_ / (1 - tt) ** 2
        q = 2 * np.pi * np.arange(len(f2)) / side
        ft = []
        for s in s_nodes:
            umax = min(side / 2, 7 / s)
            uu = umax * P
            ft.append(2 * umax * ((WP * np.exp(-(s * uu) ** 2)) @ np.cos(np.outer(uu, q))))
        ft = np.array(ft)
        kernel = 2 / np.sqrt(np.pi) * np.einsum(
            "s,sx,sy,sz->xyz", s_weights, ft, ft, ft, optimize=True)
        d2 = f2[:, 0]
        e_recip = -np.einsum("xyz,x,y,z->", kernel, d2, d2, d2, optimize=True)
        e_real = truncated_exchange(f2, n2)[0]
        assert abs(e_recip - e_real) < 1e-7
        assert abs(kernel[0, 0, 0] - 3 * side ** 2 * PYRAMID.sum()) < 1e-6
        print(f"N=2 energy, real space: {e_real:.8f} hartree")
        print(f"N=2 energy, reciprocal space: {e_recip:.8f} hartree")
        print(f"cut-off kernel at q=0, over L^2: {kernel[0, 0, 0] / side ** 2:.6f}")

    err_e, err_s, err_p = [], [], []
    for n in MESHES:
        f = hole_series(v0, n)
        e, s = truncated_exchange(f, n)
        err_e.append(e - e_ref)
        err_s.append(s - s_ref)
        err_p.append(periodic_exchange(f, n) - e_ref)
    err_e, err_s, err_p = map(np.array, (err_e, err_s, err_p))
    lengths = MESHES * A

    if v0 == 0.5:
        print("errors in hartree: N, WS energy, WS eigenvalue, periodic, periodic - xi/L")
        for i, n in enumerate(MESHES):
            print(f"{n:3d} {err_e[i]:11.3e} {err_s[i]:11.3e} {err_p[i]:11.3e} "
                  f"{err_p[i] - xi / lengths[i]:11.3e}")
        # Second moment of the hole predicts what the Madelung term leaves.
        u = np.concatenate([(i + 0.5 * (XT + 1)) * A / 2 for i in range(N_REF)])
        wu = np.tile(WT * A / 4, N_REF)
        freq = 2 * np.pi * np.arange(len(f_ref)) / (N_REF * A)
        hole = np.cos(np.outer(u, freq)) @ f_ref[:, 0]
        assert abs(2 * np.sum(wu * hole) - 1) < 1e-9
        u2 = 3 * 2 * np.sum(wu * hole * u ** 2)
        i12 = int(np.where(MESHES == 12)[0][0])
        left = err_p[i12] - xi / lengths[i12]
        predicted = -2 * np.pi * u2 / (3 * lengths[i12] ** 3)
        assert abs(left / predicted - 1) < 0.05
        assert abs(err_e[i12]) < 0.1 * abs(left)
        print(f"mean square hole size <u^2> = {u2:.5f} bohr^2")
        print(f"N=12 predicted 1/L^3 remainder = {predicted:.3e} hartree")

    use_e = (MESHES >= 6) & (np.abs(err_e) > 1e-12)
    use_s = (MESHES >= 8) & (np.abs(err_s) > 1e-12)
    assert use_e.sum() >= 3 and use_s.sum() >= 3
    rate_e = decay_rate(lengths[use_e], err_e[use_e], 0.5)
    rate_s = decay_rate(lengths[use_s], err_s[use_s], 2.5)
    raw_e = decay_rate(lengths[use_e], err_e[use_e], 0.0)
    raw_s = decay_rate(lengths[use_s], err_s[use_s], 0.0)
    print(f"energy: fitted rate/kappa = {rate_e / kappa:.4f} (no prefactor {raw_e / kappa:.4f})")
    print(f"eigenvalue: fitted rate/kappa = {rate_s / kappa:.4f} (no prefactor {raw_s / kappa:.4f})")
    print(f"meshes in fits: energy {MESHES[use_e].min()}-{MESHES[use_e].max()}, "
          f"eigenvalue {MESHES[use_s].min()}-{MESHES[use_s].max()}")
    # Finite L leaves corrections of relative order 1/L to the asymptotic law.
    assert abs(rate_e / kappa - 1) < 0.10
    assert abs(rate_s / (0.5 * kappa) - 1) < 0.15

print("checks complete")
```

Printed output:

```
lattice constant A = 4.0 bohr; reference mesh N = 48
cubic Madelung constant xi = 2.837297
--- V0 = 0.5 hartree ---
band gap of the 3D crystal = 0.2339 hartree
kappa from branch point = 0.30963 1/bohr
kappa from density matrix = 0.30929 1/bohr
decay length 1/kappa = 3.2297 bohr; kappa*A = 1.2385
exchange energy per cell = -0.68994557 hartree = -18.77438 eV
exchange eigenvalue at Gamma = -0.70928344 hartree
rho_N(0.7,5.9), N=4: -0.00422999 1/bohr
same from image sum: -0.00422999 1/bohr
N=2 energy, real space: -0.71777421 hartree
N=2 energy, reciprocal space: -0.71777421 hartree
cut-off kernel at q=0, over L^2: 2.380077
errors in hartree: N, WS energy, WS eigenvalue, periodic, periodic - xi/L
  4  -1.762e-03  -3.715e-04   1.731e-01  -4.249e-03
  6  -1.305e-04   1.057e-04   1.173e-01  -8.775e-04
  8  -9.965e-06  -9.873e-06   8.834e-02  -3.238e-04
 10  -7.724e-07   1.975e-06   7.077e-02  -1.609e-04
 12  -6.052e-08  -3.297e-07   5.902e-02  -9.257e-05
 14  -4.781e-09   6.636e-08   5.061e-02  -5.820e-05
 16  -3.801e-10  -1.346e-08   4.429e-02  -3.895e-05
 18  -3.039e-11   2.893e-09   3.938e-02  -2.734e-05
mean square hole size <u^2> = 4.86318 bohr^2
N=12 predicted 1/L^3 remainder = -9.210e-05 hartree
energy: fitted rate/kappa = 0.9911 (no prefactor 1.0273)
eigenvalue: fitted rate/kappa = 0.4983 (no prefactor 0.6603)
meshes in fits: energy 6-18, eigenvalue 8-18
--- V0 = 1.0 hartree ---
band gap of the 3D crystal = 0.8502 hartree
kappa from branch point = 0.58331 1/bohr
kappa from density matrix = 0.58371 1/bohr
decay length 1/kappa = 1.7144 bohr; kappa*A = 2.3332
exchange energy per cell = -0.87446155 hartree = -23.79531 eV
exchange eigenvalue at Gamma = -0.86455147 hartree
energy: fitted rate/kappa = 0.9940 (no prefactor 1.0213)
eigenvalue: fitted rate/kappa = 0.4998 (no prefactor 0.5920)
meshes in fits: energy 6-10, eigenvalue 8-16
checks complete
```
